# Why a saturated flat monitor does not guarantee a coated hole

A wafer carrying deep round holes lies beside a flat monitor, and one pulse of precursor vapour reaches both. Afterwards 99 percent of the adsorption sites on the monitor are filled. The surface reaction stops by itself when the sites run out, so a longer pulse would add almost nothing there. Has the same pulse also coated the floors of the holes?

The belief that it has rests on sound observations. The reaction is self-limiting, so every surface tends to the same final coverage. If the sticking probability is small, a molecule survives many wall collisions and can travel deep. Even a count of molecules seems to agree. Take a hole with depth $L$, diameter $d$ and aspect ratio $a=L/d=50$. Its wall and floor have $1+4a=201$ times the area of its mouth. With an initial sticking probability of 0.01, the flat surface needs about 460 impacts per site to reach 99 percent. More than enough molecules therefore enter the mouth to fill every site inside.

The count overlooks that most of them come out again. How many more are needed can be derived.

## The flat surface

Let the dose $\tau$ be the number of molecules striking an open flat surface, per adsorption site. Let $\theta$ be the fraction of sites filled, and let adsorption be irreversible with sticking probability $s(1-\theta)$. Then

$$\frac{d\theta}{d\tau}=s(1-\theta),\qquad \theta=1-e^{-s\tau}.$$

Setting $\theta=1-\varepsilon$ gives

$$\tau_{\rm flat}=\frac{\ln(1/\varepsilon)}{s}.$$

For $s=0.01$ and $\varepsilon=0.01$ this is $4.605/0.01=460.5$.

## The hole

The hole is closed at the bottom. Molecules inside collide with its surface and not with each other, and those that do not stick leave in random directions according to the cosine law. The shape is fixed during one pulse, and the gas adjusts quickly compared with the coverage. The dose is specified at the mouth.

Divide the inner surface into elements $i$ of area $A_i$. Let $K_{ij}$ be the probability that a molecule leaving $i$ next hits $j$, and let

$$e_i=1-\sum_jK_{ij}$$

be the probability that it leaves through the mouth instead. For cosine emission, $A_iK_{ij}=A_jK_{ji}$. The same reciprocity connects each element with the mouth, so $e_i$ is also the direct flux from the mouth onto $i$, relative to the flux on an open surface. If $F_i$ is the total relative flux, the molecules arriving from other elements contribute

$$\frac{1}{A_i}\sum_jA_jK_{ji}[1-s(1-\theta_j)]F_j
=\sum_jK_{ij}[1-s(1-\theta_j)]F_j .$$

Hence

$$F_i=e_i+\sum_jK_{ij}[1-s(1-\theta_j)]F_j .$$

If nothing stuck, $F_i=1$ would solve this equation: a reflecting hole has the outside flux everywhere. This is the true part of the belief. Adsorption is what lowers the flux at depth.

Now integrate over the pulse. Define the local dose $x_i=\int F_i\,d\tau$. Since $d\theta_i/d\tau=s(1-\theta_i)F_i$ and the surface starts empty,

$$\theta_i=1-e^{-sx_i},\qquad \int s(1-\theta_i)F_i\,d\tau=\theta_i .$$

The integrated flux equation is therefore, in vector form,

$$x=\tau e+K(x-\theta).$$

Collect the terms in $x$, and write $\mathbf 1$ for the vector of ones. The definition of $e$ reads $e=(I-K)\mathbf 1$, so

$$(I-K)x=\tau(I-K)\mathbf 1-K\theta,$$

$$x=\tau\mathbf 1-G\theta,\qquad G=(I-K)^{-1}K=K+K^2+K^3+\cdots .$$

The element $(K^n)_{ij}$ is the probability that the $n$th hit after leaving $i$ falls on $j$. Thus $G_{ij}$ is the mean number of later hits on $j$, for a molecule that never sticks.

Apply this to the floor, $i=f$. Its coverage is $1-\varepsilon$ when $x_f=\ln(1/\varepsilon)/s$, so the dose required at the mouth is

$$\tau_{\rm hole}=\frac{\ln(1/\varepsilon)}{s}+\sum_jG_{fj}\theta_j .$$

The first term is the flat dose. The second is positive, so within this model the flat dose never suffices for the floor. Let $M=\sum_jG_{fj}$ be the mean number of hits made by a non-sticking molecule released at the floor before it escapes. If the lowest coverage in the hole is $\theta_{\min}$, then

$$\theta_{\min}M\le\tau_{\rm hole}-\tau_{\rm flat}\le M .$$

For a nearly full surface the extra dose is thus nearly $M$, a number fixed by the shape of the hole and independent of the sticking.

## How many hits?

For a long hole, $M$ follows from a random walk. Let a molecule leave the wall at polar angle $\psi$ from the hole axis. Let its direction, projected on the circular cross-section, make an angle $\phi$ with the inward normal. The projected path is a chord of length $d\cos\phi$, so the axial displacement is $\Delta z=d\cos\phi\cot\psi$. The cosine law gives the probability $(1/\pi)\sin\psi\cos\phi\,\sin\psi\,d\psi\,d\phi$. Therefore

$$\langle\Delta z^2\rangle=\frac{d^2}{\pi}
\int_{-\pi/2}^{\pi/2}\cos^3\phi\,d\phi\int_0^\pi\cos^2\psi\,d\psi
=\frac{d^2}{\pi}\,\frac43\,\frac{\pi}{2}=\frac{2d^2}{3}.$$

Let $m(z)$ be the mean number of hits still to come from height $z$ above the floor. One hop adds one hit, apart from the last hop, which matters only near the mouth. Upward and downward hops are equally likely, so expansion to second order gives

$$m(z)=1+\langle m(z+\Delta z)\rangle\simeq1+m(z)+\frac{d^2}{3}m''(z),$$

or $m''=-3/d^2$. The closed floor requires $m'(0)=0$, and escape at the mouth requires $m(L)\simeq0$. Hence

$$m(z)=\frac{3(L^2-z^2)}{2d^2},\qquad M\simeq\frac32a^2 .$$

The quadratic growth is that of diffusion: twice the depth takes four times as many hops. If the hole is instead open to the same gas at both ends, the hardest place is the middle, at distance $L/2$ from either mouth. The leading term then falls to $3a^2/8$.

The supply of molecules gives a rough estimate of the smaller terms. With coverage near one, the wall re-emits the dose $x(z)-1$, and the constant drops out of the net transport. In a slowly varying local dose $x(z)$, hops of length $\delta$ with probability density $p(\delta)$ carry a net upward number, per unit site density,

$$\pi d\int p(\delta)\int_{z-\delta}^{z}x(z')\,dz'\,d\delta
\simeq-\pi d\,\frac{\langle\delta^2\rangle}{2}\frac{dx}{dz}
=-\frac{\pi d^3}{3}\frac{dx}{dz}.$$

The term linear in $\delta$ has vanished by symmetry. Division by the mouth area $\pi d^2/4$ gives a downward transport of $(4d/3)\,dx/dz$. It must fill the floor and the wall below $z$, whose area is $1+4z/d$ mouth areas. With coverage near one,

$$\frac{dx}{dz}=\frac{3}{4d}\left(1+\frac{4z}{d}\right),\qquad
x(L)-x(0)=\frac34a+\frac32a^2 .$$

At the mouth a dose $\tau$ enters and $\tau-(1+4a)$ leaves. Taking the local wall dose there as the mean of the two gives $x(L)\simeq\tau-(1+4a)/2$. Adding this drop yields

$$M\simeq\frac32a^2+\frac{11}{4}a+\frac12 .$$

For $a=50$ the estimate is $3750+137.5+0.5=3888$. A numerical solution with the wall divided into rings 0.1 diameters wide, using the view factors between coaxial discs, gives $M=3985$. Comparison with rings twice as wide puts the error from the ring width at about 0.25 percent: for vanishing width $M$ is about ten hits higher, near 3995. The hole doses below are low by about the same ten, so the last digit of each ratio is uncertain. The estimate is between 2 and 3 percent below the numerical value. Its smaller terms are only rough: beyond the leading 3750, the numerical solution has about 235 hits and the estimate 138. The true remainder is not even proportional to $a$; divided by $a$, it rises slowly, roughly as $\ln a$, from about 4 at $a=10$ to nearly 5 at $a=50$. At $a=10$ the estimate gives 178 against 191, nearly 7 percent low.

## The number

Solving the integrated equations on the same rings by Newton's method gives $\tau_{\rm hole}=4434$ for 99 percent on the floor. Compared with the flat surface,

$$\frac{\tau_{\rm hole}}{\tau_{\rm flat}}=\frac{4434}{460.5}=9.6,
\qquad
\frac{4434-460.5}{460.5}=8.6 .$$

The dose to be added is thus between eight and nine flat doses, and the total is between nine and ten. Of the molecules that enter during this pulse, about $201/4434$, or 4.5 percent, stay.

If the pulse stops at the flat dose, the same equations give half coverage 13 diameters below the mouth and a floor coverage of only 0.7 percent. The monitor reads 99 percent at that moment.

The factor belongs to this sticking probability. With the hole and the target held fixed,

| $s$ | flat dose | hole dose | ratio |
|---:|---:|---:|---:|
| $10^{-4}$ | 46,052 | 49,999 | 1.09 |
| $10^{-3}$ | 4,605 | 8,564 | 1.86 |
| $10^{-2}$ | 460.5 | 4,434 | 9.6 |
| $10^{-1}$ | 46.1 | 4,026 | 87 |
| $1$ | 4.6 | 3,977 | 864 |

Since $\tau_{\rm hole}/\tau_{\rm flat}\simeq1+sM/\ln(1/\varepsilon)$, the hole costs twice the flat dose near $s=\ln(1/\varepsilon)/M\simeq1.2\times10^{-3}$. Well below that value the monitor is a fair guide, because both surfaces wait for the slow reaction. Well above it, the hole waits for transport and the monitor says little. Lower sticking improves the ratio, yet it lengthens the pulse in both places. The target is the floor alone. The least exposed part of the wall receives about two impacts per site fewer, which leaves it at 98.98 percent for $s=0.01$ but at about 93 percent for $s=1$.

## A hafnium oxide pulse

Consider HfO$_2$ grown from a hafnium alkylamide of about 411 u, in a hole 100 nm wide and 5000 nm deep. Rough typical conditions are 523 K and 0.1 Torr of precursor in 1 Torr total, the rest nitrogen. A growth of 0.09 nm per cycle at a film density of 9.7 g/cm$^3$ corresponds to $N=2.50$ hafnium sites per nm$^2$. The impact rate $J=P/\sqrt{2\pi mk_BT}$, with $P$ the precursor pressure and $m$ its molecular mass, is $7.58\times10^4$ per nm$^2$ per second. The pulse times $t=\tau N/J$ are

$$t_{\rm flat}=\frac{460.5\times2.50}{7.58\times10^4}\ {\rm s}=15\ {\rm ms},
\qquad
t_{\rm hole}=\frac{4434\times2.50}{7.58\times10^4}\ {\rm s}=146\ {\rm ms}.$$

The exposures are $1.5\times10^{-3}$ and $1.5\times10^{-2}$ Torr s.

Aspect ratios of several tens occur in memory capacitors. The sticking of 0.01 is a model value; real values depend on precursor and temperature. At $s=0.1$ the ratio would be 87, but the hole dose would fall by only 9 percent.

Real processes break some of the assumptions. A 5 nm film narrows the opening to 90 nm and raises the aspect ratio to 55.6 at unchanged depth; the dose then rises by 20 percent. The mean free path of the precursor at 1 Torr, about 9 µm with the collision diameter used below, is far larger than the hole diameter, so wall collisions dominate. With mean thermal speed $v$ and diffusion coefficient $D=vd/3$, the transit time $L^2/(2D)$ is 2.3 µs, but this counts flight time only. A molecule that lingers on the wall at each of its roughly 4000 hits is slower: with a residence time $10^{-13}\,{\rm s}\times e^{E/k_BT}$, a binding energy $E$ of 0.6 eV adds 0.24 ms and one of 0.8 eV adds 20 ms. The quick adjustment of the gas is safe only for weak binding. Precursor decomposition at the temperature of use would add growth that does not saturate. For an excess below 1 percent of a layer at the mouth, its probability per impact must stay below $0.01/4434=2.3\times10^{-6}$.

The largest of the corrections estimated here comes from the supply above the wafer. Let precursor diffuse steadily through a 10 mm gas gap of height $H$, with diffusion coefficient

$$D_g=\frac{3}{8n\sigma^2}\sqrt{\frac{k_BT}{2\pi\mu}},$$

where $n$ is the total gas density, $\mu$ the reduced mass of precursor and nitrogen, and $\sigma=0.7$ nm an assumed collision diameter. An uptake $q$ per site of flat wafer area lowers the density at the wafer, and so costs an additional dose $qvH/(4D_g)=61q$. Holes on a square grid of pitch 200 nm occupy a fraction $f=(\pi/4)(100/200)^2$ of the wafer and give $q=1+4af=40.3$. The dose fed from above the gap must then exceed the mouth dose by 55 percent. A flat wafer needs 13 percent more, and the ratio of the two feeds becomes about 13. These figures assume steady diffusion through a gap already filled with precursor when the dose is counted. The diffusion time $H^2/D_g$ is 15 ms, as long as the flat pulse itself, so the flat figure is slightly high: the time-dependent value is about 12 percent. If the gap starts empty, filling it delays the dose at the wafer by $H^2/(2D_g)$, about 7 ms or 225 impacts per site. That delay weighs far more on the flat wafer than on the array: both then need about 60 percent more, and the ratio falls back to about 9.6. A monitor beside a dense array always lacks the resistance inside the holes, and it need not share the depletion above them; whether that depletion widens the ratio depends on how the gas is delivered.
